# Thermal height of a periodic membrane in harmonic theory: verification in Python

```python
"""Thermal height of a periodic square membrane in harmonic theory.

Result under test:
    h_rms / L = sqrt(S * kT / ((2 pi)^4 * kappa)),
    S = sum over integer pairs (m, n) != (0, 0) of 1 / (m^2 + n^2)^2.
h: height from the mean plane; L: side; kappa: bending rigidity;
kT: thermal energy. Tension is zero and statistics are classical.
The program also sizes tension, quantum, cutoff, slope and stretching effects.
Stretching: Y is the 2D Young modulus and g = Y kT L^2 / kappa^2.
The periodic frame is free to change size and shape, so mean stress is zero.
Reduced heights are h / (L sqrt(kT/kappa)), on a square of unit side.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft2, irfft2, fft2, fftfreq
from scipy.special import zeta

rng = np.random.default_rng(12345)
eV = const.e
kappa = 1.4                         # eV
temperature = 300.0                 # K
side = 10.0                         # nm
kT = const.k * temperature / eV     # eV
young_si = 340.0                    # N/m, rough graphene value
young = young_si * 1e-18 / eV       # eV/nm^2
lattice_constant = 0.246            # nm, rough graphene value
cell_area = np.sqrt(3) / 2 * lattice_constant**2
density = 2 * 12 * const.atomic_mass / (cell_area * 1e-18)  # kg/m^2

# Lattice sum: one direction summed in closed form, against a direct disc sum.
n = np.arange(1, 31, dtype=float)
hyperbolic = np.sum(np.pi * (1 / np.tanh(np.pi * n) - 1) / n**3
                    + np.pi**2 / (n * np.sinh(np.pi * n))**2)
lattice_sum = 2 * zeta(4) + np.pi * zeta(3) + hyperbolic
radius = 400
integers = np.arange(-radius, radius + 1)
r2 = (integers[:, None]**2 + integers[None, :]**2).astype(float)
inside = (r2 > 0) & (r2 <= radius**2)
direct_sum = np.sum(1 / r2[inside]**2)
tail = np.pi / radius**2
assert abs(direct_sum + tail - lattice_sum) < 1e-6

coefficient = lattice_sum / (2 * np.pi)**4
ratio = np.sqrt(coefficient * kT / kappa)
height = ratio * side
assert abs(ratio - 0.0085) < 1e-4

# One standing wave: energy from real-space differences, then Boltzmann average.
test_tension = 1.0                  # eV/nm^2
grid = np.arange(40) * side / 40
X, Y = np.meshgrid(grid, grid, indexing="ij")
wave = 2 * np.pi / side * np.array([2, 1])
step = 1e-3                         # nm


def wave_energy(amplitude, phase, tension):
    def h(x, y):
        return amplitude * np.cos(wave[0] * x + wave[1] * y + phase)
    right, left = h(X + step, Y), h(X - step, Y)
    up, down = h(X, Y + step), h(X, Y - step)
    laplacian = (right + left + up + down - 4 * h(X, Y)) / step**2
    slope2 = ((right - left)**2 + (up - down)**2) / (4 * step**2)
    return side**2 * np.mean(kappa * laplacian**2 + tension * slope2) / 2


amplitudes = np.linspace(-0.12, 0.12, 301)
q2_test = np.sum(wave**2)
for tension in (0.0, test_tension):
    variance = 0.0
    for phase in (0.0, -np.pi / 2):
        energies = np.array([wave_energy(a, phase, tension)
                             for a in amplitudes])
        boltzmann = np.exp(-energies / kT)
        variance += np.sum(amplitudes**2 * boltzmann) / boltzmann.sum() / 2
    predicted = 2 * kT / (side**2 * (kappa * q2_test**2 + tension * q2_test))
    assert abs(variance / predicted - 1) < 1e-5


# Whole membrane: invert a real-space Hessian and extrapolate the spacing.
def grid_variance(points):
    second = -2 * np.eye(points)
    second += np.roll(np.eye(points), 1, 0) + np.roll(np.eye(points), -1, 0)
    identity = np.eye(points)
    laplacian = np.kron(second, identity) + np.kron(identity, second)
    hessian = laplacian.T @ laplacian * points**2
    values = np.linalg.eigvalsh(hessian)
    assert abs(values[0]) < 1e-8 * values[1]
    return np.sum(1 / values[1:]) / points**2


sizes = np.array([16, 24, 32])
spacing = 1 / sizes
design = np.column_stack((np.ones(3), spacing**2,
                          spacing**2 * np.log(spacing)))
grid_coefficient = np.linalg.solve(
    design, [grid_variance(points) for points in sizes])[0]
# Remaining fourth-order spacing error sets this tolerance.
assert abs(grid_coefficient / coefficient - 1) < 1e-3

# Quantum variance factor: diagonalized unit oscillator at finite temperature.
x = np.linspace(-9, 9, 181)
dx = x[1] - x[0]
difference = np.arange(len(x))[:, None] - np.arange(len(x))[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 6,
                   (-1.0)**np.abs(difference) / safe**2) / dx**2
levels, states = np.linalg.eigh(kinetic + np.diag(x**2 / 2))
test_temperature = 0.7
occupation = np.exp(-(levels - levels[0]) / test_temperature)
occupation /= occupation.sum()
x2 = np.sum(occupation * (x**2 @ states**2))
x_ratio = 1 / test_temperature
assert abs(x2 / test_temperature
           - x_ratio / 2 / np.tanh(x_ratio / 2)) < 1e-5

# Effects for the example, using a disc with one flexural mode per cell.
q_cut = np.sqrt(4 * np.pi / cell_area)
q2_all = (2 * np.pi / side)**2 * r2
q2_disc = q2_all[(r2 > 0) & (q2_all <= q_cut**2)]
classical = 1 / q2_disc**2
omega = np.sqrt(kappa * eV / density) * q2_disc * 1e18
x_modes = const.hbar * omega / (kT * eV)
quantum_factor = np.sqrt(np.sum(classical * x_modes / 2
                                / np.tanh(x_modes / 2)) / classical.sum())
cutoff_factor = np.sqrt(classical.sum() * (2 * np.pi / side)**4 / lattice_sum)
rms_slope = np.sqrt(kT / (kappa * side**2) * np.sum(1 / q2_disc))
strain = 0.001
tension = young * strain
tension_factor = np.sqrt(np.sum(1 / (q2_disc**2 + tension * q2_disc / kappa))
                         / classical.sum())


# Fourier representation of reduced heights with exact quadratic products.
class Modes:
    def __init__(self, highest):
        self.points = 4 * highest + 1
        nx = fftfreq(self.points, 1 / self.points)[:, None]
        ny = np.arange(self.points // 2 + 1)[None, :]
        self.qx = 2 * np.pi * nx + 0 * ny
        self.qy = 2 * np.pi * ny + 0 * nx
        self.q2 = self.qx**2 + self.qy**2
        self.q2[0, 0] = 1.0
        keep = (np.abs(nx) <= highest) & (ny <= highest)
        keep[0, 0] = False
        self.amplitude = keep / self.q2
        self.weight = np.where(ny == 0, 1.0, 2.0)
        self.harmonic = np.sum(self.weight * self.amplitude**2)

    def draw(self, count):
        noise = rng.standard_normal((count, self.points, self.points))
        return rfft2(noise, norm="ortho") * self.amplitude

    def field(self, coefficients):
        return irfft2(coefficients, s=(self.points, self.points),
                      norm="forward")

    def curvature(self, c):
        determinant = (self.field(self.qx**2 * c) * self.field(self.qy**2 * c)
                       - self.field(self.qx * self.qy * c)**2)
        return rfft2(determinant, norm="forward")

    def stretching(self, c):
        k = self.curvature(c)
        return np.sum(self.weight * np.abs(k)**2 / self.q2**2,
                      axis=(-2, -1)) / 2

    def mean_square(self, c):
        return np.sum(self.weight * np.abs(c)**2, axis=(-2, -1))


# Stretching energy: explicit minimization over in-plane displacements.
small = Modes(2)
shape = small.draw(1)
hx = small.field(1j * small.qx * shape)[0]
hy = small.field(1j * small.qy * shape)[0]
film_strain = np.array([fft2(f, norm="forward")
                        for f in (hx**2 / 2, hy**2 / 2, hx * hy / 2)])
lame_mu, lame_lambda = 1.0, 0.4
root = np.array([[np.sqrt(lame_mu), 0, 0], [0, np.sqrt(lame_mu), 0],
                 [0, 0, np.sqrt(2 * lame_mu)],
                 [np.sqrt(lame_lambda / 2), np.sqrt(lame_lambda / 2), 0]])
frequencies = 2 * np.pi * fftfreq(small.points, 1 / small.points)
minimum = 0.0
for i, kx in enumerate(frequencies):
    for j, ky in enumerate(frequencies):
        if i == 0 and j == 0:
            continue                # the free mean strain relaxes this term
        gradient = 1j * np.array([[kx, 0], [0, ky], [ky / 2, kx / 2]])
        matrix, source = root @ gradient, root @ film_strain[:, i, j]
        displacement = np.linalg.lstsq(matrix, -source, rcond=None)[0]
        minimum += np.sum(np.abs(matrix @ displacement + source)**2)
test_young = (4 * lame_mu * (lame_mu + lame_lambda)
              / (2 * lame_mu + lame_lambda))
assert abs(minimum / (test_young * small.stretching(shape)[0]) - 1) < 1e-9
curvature = small.curvature(shape)[0]
assert abs(curvature[0, 0]) < 1e-10 * np.max(np.abs(curvature))


# Proposals preserve the harmonic distribution; stretching decides acceptance.
def sample(modes, coupling, mixing, burn, steps, chains=80):
    c = modes.draw(chains)
    energy = coupling * modes.stretching(c)
    halves = np.zeros((2, chains))
    accepted = 0.0
    for move in range(burn + steps):
        trial = np.sqrt(1 - mixing**2) * c + mixing * modes.draw(chains)
        trial_energy = coupling * modes.stretching(trial)
        take = np.log(rng.random(chains)) < energy - trial_energy
        c[take] = trial[take]
        energy[take] = trial_energy[take]
        if move >= burn:
            halves[(move - burn) * 2 // steps] += modes.mean_square(c)
            accepted += take.mean()
    halves /= steps / 2
    half_error = np.sqrt(np.sum(halves.var(axis=1, ddof=1)) / chains)
    assert abs(np.diff(halves.mean(axis=1))[0]) < 5 * half_error
    chain_means = halves.mean(axis=0)
    error = chain_means.std(ddof=1) / np.sqrt(chains)
    return chain_means.mean(), error, accepted / steps


def coupling_at(length):
    return young * kT * length**2 / kappa**2


coarse, fine = Modes(3), Modes(5)
short_side = 3.0                    # nm
short_mean, short_error, _ = sample(coarse, coupling_at(short_side),
                                    0.5, 100, 600)
independent = coarse.draw(8000)
weights = np.exp(-coupling_at(short_side) * coarse.stretching(independent))
squares = coarse.mean_square(independent)
reweighted = np.sum(weights * squares) / weights.sum()
reweighted_error = np.sqrt(np.sum((weights * (squares - reweighted))**2)
                           ) / weights.sum()
assert abs(short_mean - reweighted) < 5 * np.hypot(short_error,
                                                   reweighted_error)
assert reweighted < coarse.harmonic - 3 * reweighted_error

coarse_mean, coarse_error, _ = sample(coarse, coupling_at(side),
                                      0.3, 300, 1200)
fine_mean, fine_error, acceptance = sample(fine, coupling_at(side),
                                           0.3, 300, 1200)
assert fine_mean < fine.harmonic - 5 * fine_error


def rms_factor(mean, error, modes):
    factor = np.sqrt(mean / modes.harmonic)
    return factor, factor * error / (2 * mean)


short_factor, short_factor_error = rms_factor(short_mean, short_error, coarse)
coarse_factor, coarse_factor_error = rms_factor(coarse_mean, coarse_error,
                                                coarse)
fine_factor, fine_factor_error = rms_factor(fine_mean, fine_error, fine)

print(f"bending rigidity: {kappa:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kT:.6f} eV")
print(f"thermal energy / rigidity: {kT / kappa:.6f}")
print(f"2 zeta(4): {2 * zeta(4):.6f}")
print(f"pi zeta(3): {np.pi * zeta(3):.6f}")
print(f"hyperbolic corrections: {hyperbolic:.6f}")
print(f"lattice sum S: {lattice_sum:.6f}")
print(f"direct disc sum plus tail: {direct_sum + tail:.6f}")
print(f"(2 pi)^4: {(2 * np.pi)**4:.4f}")
print(f"S / (2 pi)^4: {coefficient:.8f}")
print(f"same from real-space Hessian: {grid_coefficient:.8f}")
print(f"mean-square height / side^2: {ratio**2:.5e}")
print(f"rms height / side: {ratio:.6f}")
print(f"share of four longest waves: {400 / lattice_sum:.1f} %")
print(f"example side: {side:.1f} nm")
print(f"harmonic rms height: {height:.5f} nm")
print(f"harmonic rms height: {height * 1000:.2f} pm")
print(f"rough 2D Young modulus: {young_si:.0f} N/m")
print(f"same modulus: {young:.1f} eV/nm^2")
print(f"rough lattice constant: {lattice_constant:.3f} nm")
print(f"areal density: {density * 1e6:.3f} mg/m^2")
print(f"cutoff wavevector: {q_cut:.2f} 1/nm")
print(f"largest hbar omega / kT: {x_modes.max():.3f}")
print(f"quantum / classical rms: {quantum_factor:.6f}")
print(f"cutoff / continuum rms: {cutoff_factor:.6f}")
print(f"harmonic rms slope: {rms_slope:.4f}")
print(f"isotropic tension / Y: {strain * 100:.2f} %")
print(f"isotropic tension: {young_si * strain:.3f} N/m")
print(f"tension / zero-tension rms: {tension_factor:.4f}")
print(f"stretching coupling g, 10 nm: {coupling_at(side):.1f}")
print(f"short comparison side: {short_side:.1f} nm")
print(f"stretching factor, short side: {short_factor:.3f}")
print(f"  statistical error: {short_factor_error:.3f}")
print(f"same by reweighting: {np.sqrt(reweighted / coarse.harmonic):.3f}")
print(f"stretching factor, 10 nm, index <= 3: {coarse_factor:.3f}")
print(f"  statistical error: {coarse_factor_error:.3f}")
print(f"stretching factor, 10 nm, index <= 5: {fine_factor:.3f}")
print(f"  statistical error: {fine_factor_error:.3f}")
print(f"Monte Carlo acceptance, index <= 5: {acceptance:.2f}")
print(f"rms with stretching, free frame, 10 nm: {height * fine_factor:.4f} nm")
print("done: every assertion held")
```

It prints:

```
bending rigidity: 1.40 eV
temperature: 300 K
thermal energy: 0.025852 eV
thermal energy / rigidity: 0.018466
2 zeta(4): 2.164646
pi zeta(3): 3.776373
hyperbolic corrections: 0.085792
lattice sum S: 6.026812
direct disc sum plus tail: 6.026812
(2 pi)^4: 1558.5455
S / (2 pi)^4: 0.00386695
same from real-space Hessian: 0.00386697
mean-square height / side^2: 7.14059e-05
rms height / side: 0.008450
share of four longest waves: 66.4 %
example side: 10.0 nm
harmonic rms height: 0.08450 nm
harmonic rms height: 84.50 pm
rough 2D Young modulus: 340 N/m
same modulus: 2122.1 eV/nm^2
rough lattice constant: 0.246 nm
areal density: 0.760 mg/m^2
cutoff wavevector: 15.48 1/nm
largest hbar omega / kT: 3.303
quantum / classical rms: 1.000371
cutoff / continuum rms: 0.999569
harmonic rms slope: 0.1031
isotropic tension / Y: 0.10 %
isotropic tension: 0.340 N/m
tension / zero-tension rms: 0.5523
stretching coupling g, 10 nm: 2799.0
short comparison side: 3.0 nm
stretching factor, short side: 0.934
  statistical error: 0.003
same by reweighting: 0.934
stretching factor, 10 nm, index <= 3: 0.740
  statistical error: 0.002
stretching factor, 10 nm, index <= 5: 0.732
  statistical error: 0.002
Monte Carlo acceptance, index <= 5: 0.62
rms with stretching, free frame, 10 nm: 0.0618 nm
done: every assertion held
```
